# Band-overlap factors and Fröhlich scattering of holes in the spherical model: a program that tests the result

```python
"""
RESULT UNDER TEST
Holes of the spherical j=3/2 Luttinger model, scattered by a potential that is
the identity in band space, have the overlap factors (final doublet summed)
    heavy-heavy, light-light : (1 + 3 cos^2 theta)/4
    heavy-light, light-heavy : (3/4) sin^2 theta
and Froehlich rates  W = C w m_f n/(2k) * I,  L = 2 ln|(k+k')/(k-k')|,
    I = L (no overlap), [(1+3a^2)L-6a]/4 (like), 3[2a-(a^2-1)L]/4 (unlike).
Symbols: theta angle between k and k'; mu = cos theta; a = (k^2+k'^2)/(2kk');
C = 1/eps_inf - 1/eps_0; w phonon energy; m_f final mass; n = N+1 for emission
and N for absorption, N the Bose occupation. Atomic units inside the code.
Material parameters are rough, GaAs-like values.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10          # angstrom
PER_PS = 1e-12 / sc.physical_constants["atomic unit of time"][0]

# ---- rough input parameters
GAMMA1, GAMMA2, GAMMA3 = 7.0, 2.1, 2.9
PHONON_EV, EPS_INF, EPS_0, TEMP_K = 0.036, 10.9, 12.9, 300.0
HOLE_EV, SPLIT_EV, DENSITY_CM3 = 0.10, 0.34, 1e17
DEFORM_EV_A, MASS_DENSITY = 9.0, 5.3                          # eV/A, g/cm3

G = (2 * GAMMA2 + 3 * GAMMA3) / 5                             # spherical average
MASS = {"h": 1 / (GAMMA1 - 2 * G), "l": 1 / (GAMMA1 + 2 * G)}
W0 = PHONON_EV / HARTREE
E0 = HOLE_EV / HARTREE
KT = sc.k * TEMP_K / sc.e / HARTREE
NBOSE = 1 / np.expm1(W0 / KT)
C = 1 / EPS_INF - 1 / EPS_0


def close(x, y, rel):
    return np.allclose(x, y, rtol=rel, atol=1e-11)


def spin(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)]


J = spin(1.5)
BANDS = {"h": slice(0, 2), "l": slice(2, 4)}


def luttinger(n, g2, g3):
    n = np.asarray(n, float)
    h = 0.5 * (GAMMA1 + 2.5 * g2) * np.sum(n * n, -1)[..., None, None] * np.eye(4)
    for i in range(3):
        for j in range(3):
            g = g2 if i == j else g3
            h = h - g * (n[..., i] * n[..., j])[..., None, None] * (J[i] @ J[j])
    return h


def band(n, name, g2=G, g3=G):
    """Energy per k^2 and projector of one doublet, by diagonalization."""
    e, v = np.linalg.eigh(luttinger(n, g2, g3))
    v = v[..., :, BANDS[name]]
    return e[..., BANDS[name]].mean(-1), v @ np.conj(np.swapaxes(v, -1, -2))


AXIS = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
PERP = np.linalg.svd(AXIS[None])[2][1]


def overlap_states(mu, i, f):
    mu = np.clip(np.asarray(mu, float), -1, 1)
    n = mu[..., None] * AXIS + np.sqrt(1 - mu**2)[..., None] * PERP
    return 0.5 * np.einsum("ab,...ba->...", band(AXIS, i)[1], band(n, f)[1]).real


def overlap_formula(mu, i, f):
    return (1 + 3 * mu**2) / 4 if i == f else 0.75 * (1 - mu**2)


# ---- overlap factors, quadrupole trace, independence of the initial spinor
mus = np.linspace(-1, 1, 41)
for i in "hl":
    assert close(band(AXIS, i)[0], 1 / (2 * MASS[i]), 1e-10)
    for f in "hl":
        assert close(overlap_states(mus, i, f), overlap_formula(mus, i, f), 1e-9)


def quadrupole(n):
    jn = sum(n[i] * J[i] for i in range(3))
    return jn @ jn - 1.25 * np.eye(4)


for mu in (-0.7, 0.2, 0.9):
    n2 = mu * AXIS + np.sqrt(1 - mu**2) * PERP
    qa, qb = quadrupole(AXIS), quadrupole(n2)
    assert close(qa @ qa, np.eye(4), 1e-10)
    assert close(np.trace(qa @ qb).real, 2 * (3 * mu**2 - 1), 1e-9)
    for i in "hl":
        for f in "hl":
            pi, pf = band(AXIS, i)[1], band(n2, f)[1]
            assert close(pi @ pf @ pi, overlap_formula(mu, i, f) * pi, 1e-9)

# ---- coupling strength: displaced oscillator against electrostatic energy
q_test, volume, size = 0.05, 1e6, 40
m_test = np.sqrt(2 * np.pi * W0 * C / (q_test**2 * volume))
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
relax = np.linalg.eigvalsh(W0 * np.diag(np.arange(size)) + m_test * (lower + lower.T))[0]
coulomb = 4 * np.pi / (q_test**2 * volume)
assert abs(relax / (0.5 * coulomb / EPS_0 - 0.5 * coulomb / EPS_INF) - 1) < 1e-8


# ---- closed-form rates
def angular(k, kp, i, f, overlap=True):
    a = (k * k + kp * kp) / (2 * k * kp)
    log = 2 * np.log(abs((k + kp) / (k - kp)))
    if not overlap:
        return log
    if i == f:
        return ((1 + 3 * a * a) * log - 6 * a) / 4
    return 0.75 * (2 * a - ((k * k - kp * kp) / (2 * k * kp)) ** 2 * log)


def kinematics(e, i, f, sign):
    """sign=+1 emission, -1 absorption."""
    return (np.sqrt(2 * MASS[i] * e), np.sqrt(2 * MASS[f] * (e - sign * W0)),
            NBOSE + (1 if sign > 0 else 0))


def rate(e, i, f, sign=1, overlap=True):
    if e - sign * W0 <= 0:
        return 0.0
    k, kp, occ = kinematics(e, i, f, sign)
    return C * W0 * MASS[f] * occ / (2 * k) * angular(k, kp, i, f, overlap)


def loss_rate(e, i, f, sign=1, overlap=True):
    k, kp, occ = kinematics(e, i, f, sign)
    g0 = 1 if overlap else 2
    return (rate(e, i, f, sign, overlap) * (k * k - kp * kp) / (2 * k * k)
            + C * W0 * MASS[f] * kp * occ * g0 / (2 * k * k))


# ---- direct golden-rule sum over final momenta with a narrow Gaussian
X80, WT80 = np.polynomial.legendre.leggauss(80)


def polar(q2):
    return 2 * np.pi * W0 * C / q2


def golden_sum(e, i, f, sign=1, overlap=True, loss=False, coupling=polar):
    k, _, occ = kinematics(e, i, f, sign)
    ef, sig = e - sign * W0, 5e-4 / HARTREE
    lo, hi = np.sqrt(2 * MASS[f] * (ef + np.array([-8, 8]) * sig))
    kp = (0.5 * (hi + lo) + 0.5 * (hi - lo) * X80)[:, None]
    q2 = k * k + kp * kp - 2 * k * kp * X80
    delta = np.exp(-0.5 * ((kp**2 / (2 * MASS[f]) - ef) / sig) ** 2)
    delta = delta / (sig * np.sqrt(2 * np.pi))
    val = 2 * np.pi * coupling(q2) * delta * kp**2 / (2 * np.pi) ** 2
    if overlap:
        val = val * overlap_states(X80, i, f)
    if loss:
        val = val * (1 - kp * X80 / k)
    return occ * 0.5 * (hi - lo) * (WT80 @ val @ WT80)


# tolerance 1e-3: finite width of the Gaussian
for i in "hl":
    for f in "hl":
        for sign in (1, -1):
            for ov in (True, False):
                assert close(golden_sum(E0, i, f, sign, ov), rate(E0, i, f, sign, ov), 1e-3)
                assert close(golden_sum(E0, i, f, sign, ov, True),
                             loss_rate(E0, i, f, sign, ov), 1e-3)


# ---- limits, with overlaps from diagonalized states
def angular_numeric(k, kp, i, f):
    a = (k * k + kp * kp) / (2 * k * kp)
    lo, hi = np.log((k - kp) ** 2 / (2 * k * kp)), np.log(a + 1)
    u = 0.5 * (hi + lo) + 0.5 * (hi - lo) * X80
    return 0.5 * (hi - lo) * (WT80 @ overlap_states(a - np.exp(u), i, f))


for ratio in (0.01, 0.3, 0.8, 0.9995):
    for f in "hl":
        assert close(angular_numeric(1.0, ratio, "h", f), angular(1.0, ratio, "h", f), 1e-6)
for f in "hl":
    assert abs(angular_numeric(1.0, 0.01, "h", f) / angular(1.0, 0.01, "h", f, False) - 0.5) < 1e-3
near = 0.9995
assert abs(angular(1.0, near, "h", "h", False) - angular_numeric(1.0, near, "h", "h") - 1.5) < 1e-4
assert abs(angular_numeric(1.0, near, "h", "l") - 1.5) < 1e-4

e_star = W0 / (1 - MASS["l"] / MASS["h"])
k_star, kp_star, _ = kinematics(e_star, "l", "h", 1)
assert close(k_star, kp_star, 1e-9)
pref = C * W0 * MASS["h"] * (NBOSE + 1) / (2 * k_star)
at_star = pref * (WT80 @ (overlap_states(X80, "l", "h") / (1 - X80)))
star = {d: (rate(e_star * (1 + d), "l", "h", 1, False), rate(e_star * (1 + d), "l", "h"))
        for d in (1e-3, 1e-6)}
assert close(star[1e-6][1], at_star, 1e-4)
assert close((star[1e-6][0] - star[1e-3][0]) / pref, 2 * np.log(1e3), 1e-2)


# ---- neglected: warping of the bands
def cubic_emission(direction, f, g2, g3):
    d = np.array(direction, float) / np.linalg.norm(direction)
    e1, e2 = np.linalg.svd(d[None])[2][1:]
    ai, pi = band(d, "h", g2, g3)
    k = np.sqrt(E0 / ai)
    x, wt = np.polynomial.legendre.leggauss(48)
    phi = 2 * np.pi * np.arange(32) / 32
    s = np.sqrt(1 - x**2)[:, None, None]
    n = x[:, None, None] * d + s * (np.cos(phi)[:, None] * e1 + np.sin(phi)[:, None] * e2)
    af, pf = band(n, f, g2, g3)
    kp = np.sqrt((E0 - W0) / af)
    ov = 0.5 * np.einsum("ab,...ba->...", pi, pf).real
    val = kp / (2 * af) * ov / (k * k + kp * kp - 2 * k * kp * x[:, None])
    return W0 * C * (NBOSE + 1) / (2 * np.pi) * np.sum(wt[:, None] * val) * 2 * np.pi / 32


for f in "hl":
    assert close(cubic_emission([1, 1, 0], f, G, G), rate(E0, "h", f), 1e-5)
warped = {name: sum(cubic_emission(v, f, GAMMA2, GAMMA3) for f in "hl")
          for name, v in (("[100]", [1, 0, 0]), ("[110]", [1, 1, 0]), ("[111]", [1, 1, 1]))}

# ---- neglected: split-off band, heavy-to-light emission with six bands
ORB, SP = spin(1), spin(0.5)
LZ = np.kron(ORB[2], np.eye(2))
LS = sum(np.kron(a, b) for a, b in zip(ORB, SP))
JY6 = np.kron(ORB[1], np.eye(2)) + np.kron(np.eye(3), SP[1])


def six_band_rate(split):
    def ham(k):
        return (k * k / 2 * ((GAMMA1 + 4 * G) * np.eye(6) - 6 * G * LZ @ LZ)
                + split / 3 * (np.eye(6) - 2 * LS))

    def light(k):
        return np.linalg.eigvalsh(ham(k))[2]

    k = np.sqrt(2 * MASS["h"] * E0)
    kp = brentq(lambda x: light(x) - (E0 - W0), 1e-4, 0.2)
    slope = (light(kp + 1e-5) - light(kp - 1e-5)) / 2e-5
    vh = np.linalg.eigh(ham(k))[1][:, :2]
    vl = np.linalg.eigh(ham(kp))[1][:, 2:4]
    x, wt = np.polynomial.legendre.leggauss(40)
    ov = np.array([0.5 * np.sum(abs(vh.conj().T @ expm(-1j * t * JY6) @ vl) ** 2)
                   for t in np.arccos(x)])
    weight = ov / (0.75 * (1 - x**2))
    assert close(weight, weight[0], 1e-6)          # angular shape survives
    q2 = k * k + kp * kp - 2 * k * kp * x
    return W0 * C * (NBOSE + 1) * kp**2 / slope * np.sum(wt * ov / q2), weight[0]


assert close(six_band_rate(1000 * SPLIT_EV / HARTREE)[0], rate(E0, "h", "l"), 1e-3)
six_rate, six_weight = six_band_rate(SPLIT_EV / HARTREE)

# ---- neglected: screening, occupation, nonpolar optical scattering
dens = DENSITY_CM3 * (BOHR * 1e-8) ** 3
qs2 = 4 * np.pi * dens / (EPS_INF * KT)
plasma = np.sqrt(4 * np.pi * dens / (EPS_INF * MASS["h"]))
screened = sum(golden_sum(E0, "h", f, coupling=lambda q2: 2 * np.pi * W0 * C * q2 / (q2 + qs2) ** 2)
               for f in "hl")
states = 2 * (MASS["h"] ** 1.5 + MASS["l"] ** 1.5) * (KT / (2 * np.pi)) ** 1.5
occupation = dens / states * np.exp(-(E0 - W0) / KT)
deform = DEFORM_EV_A / HARTREE * BOHR
rho = MASS_DENSITY * 1e3 * (BOHR * 1e-10) ** 3 / sc.m_e
dos = MASS["h"] ** 1.5 * np.sqrt(2 * (E0 - W0)) / (2 * np.pi**2)
nonpolar = np.pi * deform**2 * dos * (NBOSE + 1) / (rho * W0)
assert close(nonpolar, golden_sum(E0, "h", "h", overlap=False,
             coupling=lambda q2: deform**2 / (2 * rho * W0) + 0 * q2), 1e-3)

# ---- printed numbers
print(f"rough gamma1, gamma2, gamma3: {GAMMA1} {GAMMA2} {GAMMA3}; spherical g {G:.3f}")
print(f"masses heavy, light (m_e): {MASS['h']:.4f} {MASS['l']:.4f}")
print(f"phonon {PHONON_EV} eV, eps_inf {EPS_INF}, eps_0 {EPS_0}, C {C:.5f}")
print(f"T {TEMP_K:.0f} K, kT {KT*HARTREE:.5f} eV, Bose N {NBOSE:.4f}")
print(f"hole energy {HOLE_EV} eV, after emission {HOLE_EV-PHONON_EV:.3f} eV")
for deg in (0, 45, 90, 180):
    c = np.cos(np.radians(deg))
    print(f"theta {deg} deg: like {overlap_states(c,'h','h'):.4f}, unlike {abs(overlap_states(c,'h','l')):.4f}")
total, plain, loss, loss_plain = {}, {}, {}, {}
for i in "hl":
    for s, word in ((1, "emission"), (-1, "absorption")):
        for f in "hl":
            k, kp, _ = kinematics(E0, i, f, s)
            print(f"{i}->{f} {word}: k {k/BOHR:.4f}, k' {kp/BOHR:.4f} 1/A; "
                  f"a {(k*k+kp*kp)/(2*k*kp):.4f}")
            print(f"   rate plain {rate(E0,i,f,s,False)*PER_PS:.3f}, overlap {rate(E0,i,f,s)*PER_PS:.3f} 1/ps")
    pairs = [(f, s) for f in "hl" for s in (1, -1)]
    total[i] = sum(rate(E0, i, f, s) for f, s in pairs)
    plain[i] = sum(rate(E0, i, f, s, False) for f, s in pairs)
    loss[i] = sum(loss_rate(E0, i, f, s) for f, s in pairs)
    loss_plain[i] = sum(loss_rate(E0, i, f, s, False) for f, s in pairs)
    print(f"{i} total: plain {plain[i]*PER_PS:.3f}, overlap {total[i]*PER_PS:.3f} 1/ps")
    print(f"{i} momentum loss: plain {loss_plain[i]*PER_PS:.3f}, overlap {loss[i]*PER_PS:.3f} 1/ps")
print(f"heavy level width hbar*W: {total['h']*HARTREE:.5f} eV")
for ev in (0.037, 0.05, 0.10, 0.15):
    r = [rate(ev / HARTREE, "h", f) / rate(ev / HARTREE, "h", f, 1, False) for f in "hl"]
    print(f"emission overlap/plain at {ev:.3f} eV: h->h {r[0]:.4f}, h->l {r[1]:.4f}")
print(f"l->h emission, k=k' at E* = {e_star*HARTREE:.5f} eV; overlap rate {at_star*PER_PS:.3f} 1/ps")
for d in star:
    print(f"   at E*(1+{d:.0e}): plain {star[d][0]*PER_PS:.3f}, overlap {star[d][1]*PER_PS:.3f} 1/ps")
emission = rate(E0, "h", "h") + rate(E0, "h", "l")
print(f"heavy emission, spherical, both final bands: {emission*PER_PS:.3f} 1/ps")
for name in warped:
    print(f"   warped bands, k along {name}: {warped[name]*PER_PS:.3f} 1/ps")
print(f"split-off gap {SPLIT_EV} eV: six-band h->l emission {six_rate*PER_PS:.3f} 1/ps")
print(f"   j=3/2 weight of the final light state {six_weight:.4f}")
print(f"hole density {DENSITY_CM3:.0e} cm^-3: screening q_s {np.sqrt(qs2)/BOHR:.5f} 1/A")
print(f"   statically screened heavy emission {screened*PER_PS:.3f} 1/ps")
print(f"   heavy-hole plasma energy {plasma*HARTREE:.5f} eV; final occupation {occupation:.2e}")
print(f"rough deformation field {DEFORM_EV_A} eV/A, mass density {MASS_DENSITY} g/cm3")
print(f"   nonpolar optical emission into heavy band {nonpolar*PER_PS:.3f} 1/ps")
print(f"level width / phonon energy: {total['h']/W0:.4f}")
print("finished without a failed check")
```

Printed output:

```
rough gamma1, gamma2, gamma3: 7.0 2.1 2.9; spherical g 2.580
masses heavy, light (m_e): 0.5435 0.0822
phonon 0.036 eV, eps_inf 10.9, eps_0 12.9, C 0.01422
T 300 K, kT 0.02585 eV, Bose N 0.3306
hole energy 0.1 eV, after emission 0.064 eV
theta 0 deg: like 1.0000, unlike 0.0000
theta 45 deg: like 0.6250, unlike 0.3750
theta 90 deg: like 0.2500, unlike 0.7500
theta 180 deg: like 1.0000, unlike 0.0000
h->h emission: k 0.1194, k' 0.0955 1/A; a 1.0250
   rate plain 19.558, overlap 13.457 1/ps
h->l emission: k 0.1194, k' 0.0372 1/A; a 1.7623
   rate plain 0.867, overlap 0.411 1/ps
h->h absorption: k 0.1194, k' 0.1393 1/A; a 1.0118
   rate plain 5.678, overlap 4.101 1/ps
h->l absorption: k 0.1194, k' 0.0542 1/A; a 1.3290
   rate plain 0.327, overlap 0.145 1/ps
h total: plain 26.430, overlap 18.115 1/ps
h momentum loss: plain 13.291, overlap 7.063 1/ps
l->h emission: k 0.0465, k' 0.0955 1/A; a 1.2714
   rate plain 24.307, overlap 10.581 1/ps
l->l emission: k 0.0465, k' 0.0372 1/A; a 1.0250
   rate plain 7.608, overlap 5.235 1/ps
l->h absorption: k 0.0465, k' 0.1393 1/A; a 1.6658
   rate plain 3.943, overlap 1.853 1/ps
l->l absorption: k 0.0465, k' 0.0542 1/A; a 1.0118
   rate plain 2.209, overlap 1.595 1/ps
l total: plain 38.067, overlap 19.264 1/ps
l momentum loss: plain 13.848, overlap 10.105 1/ps
heavy level width hbar*W: 0.01192 eV
emission overlap/plain at 0.037 eV: h->h 0.5072, h->l 0.4989
emission overlap/plain at 0.050 eV: h->h 0.5770, h->l 0.4887
emission overlap/plain at 0.100 eV: h->h 0.6881, h->l 0.4739
emission overlap/plain at 0.150 eV: h->h 0.7318, h->l 0.4690
l->h emission, k=k' at E* = 0.04242 eV; overlap rate 26.350 1/ps
   at E*(1+1e-03): plain 230.835, overlap 26.336 1/ps
   at E*(1+1e-06): plain 473.509, overlap 26.350 1/ps
heavy emission, spherical, both final bands: 13.868 1/ps
   warped bands, k along [100]: 17.831 1/ps
   warped bands, k along [110]: 13.578 1/ps
   warped bands, k along [111]: 10.982 1/ps
split-off gap 0.34 eV: six-band h->l emission 0.502 1/ps
   j=3/2 weight of the final light state 0.9829
hole density 1e+17 cm^-3: screening q_s 0.00801 1/A
   statically screened heavy emission 13.044 1/ps
   heavy-hole plasma energy 0.00482 eV; final occupation 7.90e-04
rough deformation field 9.0 eV/A, mass density 5.3 g/cm3
   nonpolar optical emission into heavy band 6.461 1/ps
level width / phonon energy: 0.3312
finished without a failed check
```
